# Why inversion symmetry removes the silicon-vacancy centre's linear Stark shift

## 1. What symmetry allows

Let a uniform electric field $\mathbf F$ act on a colour centre. Far from level crossings, the energy of a line between two non-degenerate levels has the expansion

$$
\nu(\mathbf F)=\nu(0)-\Delta\mathbf p\cdot\mathbf F-\tfrac12\,\mathbf F\cdot\Delta\alpha\,\mathbf F+\dots ,
$$

where $\Delta\mathbf p$ is the change of permanent dipole and $\Delta\alpha$ the change of polarizability. Inverting the whole system reverses $\mathbf F$. If the centre is its own inverted image, the inverted system is the same centre in the field $-\mathbf F$. Hence $\nu(\mathbf F)=\nu(-\mathbf F)$ and $\Delta\mathbf p=0$.

Dimensions give the sizes. In atomic units, a charge displaced by a length $\ell$ gives a linear energy $F\ell$. If the linear term is forbidden and the nearest level of opposite parity lies $\Delta$ away, the leading energy is of order $(F\ell)^2/\Delta$, smaller by the factor $F\ell/\Delta$.

The negative silicon-vacancy centre, SiV$^-$, has inversion symmetry (point group $D_{3d}$). The negative nitrogen-vacancy centre, NV$^-$, does not ($C_{3v}$). But the levels of SiV$^-$ are orbital doublets, $^2E_g$ and $^2E_u$, and for a doublet an even spectrum is insufficient: energies $+cF$ and $-cF$ together are also unchanged when $F$ reverses. One must show that every dipole matrix element inside the doublet vanishes.

## 2. The geometry

Diamond has atoms at lattice vectors $\mathbf R$ and at $\mathbf R+\mathbf b$, where $\mathbf b$ is a bond vector. The map $\mathbf r\to\mathbf b-\mathbf r$, inversion about the bond centre $\mathbf b/2$, exchanges the two sets. Remove the atoms at $0$ and $\mathbf b$, which are exchanged, and put silicon at $\mathbf b/2$, which stays fixed. The result is SiV, with its inversion intact.

In NV, nitrogen replaces one atom and its neighbour is missing. An inversion centre would have to lie on the single nitrogen. Inversion about an atomic site sends its nearest neighbour at $\mathbf b$ to $-\mathbf b$, where diamond has no atom. No inversion centre exists.

## 3. The parity argument

Put the origin at the inversion centre of SiV. Nucleus $j$ has charge $Z_j$, equilibrium site $\mathbf X_j$ and displacement $\mathbf u_j$; its partner $\bar j$ has $\mathbf X_{\bar j}=-\mathbf X_j$. The operation $\Pi$ sends each electron from $\mathbf r_i$ to $-\mathbf r_i$ and replaces $\mathbf u_j$ by $-\mathbf u_{\bar j}$. Partners are taken to have equal masses, which neglects the random distribution of carbon isotopes. The Hamiltonian $H_0$ of electrons and vibrations about these sites then commutes with $\Pi$, and $\Pi^2=1$.

The dipole operator and the field energy are

$$
\mathbf D=-\sum_i\mathbf r_i+\sum_j Z_j(\mathbf X_j+\mathbf u_j),\qquad W=-\mathbf F\cdot\mathbf D .
$$

An electron thus has the energy $+\mathbf F\cdot\mathbf r$. Every term of $\mathbf D$ changes sign under $\Pi$, after partners are exchanged in the nuclear sum, so $\Pi\mathbf D\Pi=-\mathbf D$.

Take two states with $\Pi|a\rangle=p_a|a\rangle$ and $\Pi|b\rangle=p_b|b\rangle$, where $p_a,p_b=\pm1$. Inserting $\Pi^2=1$ on both sides of $\mathbf D$ gives

$$
\langle a|\mathbf D|b\rangle
=\langle a|\Pi(\Pi\mathbf D\Pi)\Pi|b\rangle
=-p_ap_b\langle a|\mathbf D|b\rangle .
$$

If $p_a=p_b$, then $p_ap_b=1$ and the element equals its own negative, so it is zero. This covers diagonal elements and off-diagonal elements alike.

First-order energies of a degenerate level are the eigenvalues of the matrix $\langle a|W|b\rangle$ within that level. All states of $^2E_g$ are even and all states of $^2E_u$ are odd, so each matrix is zero. Neither level has a linear shift or a linear splitting.

Between $E_g$ and $E_u$, $p_ap_b=-1$ and the identity imposes nothing. That transition dipole survives. It makes the optical line possible and also contributes to the quadratic shift.

SiV$^-$ is charged, so its dipole depends on the origin. Moving the origin by $\mathbf R$ changes $\mathbf D$ by a constant vector times the identity. All states gain the same energy, and line energies do not change.

Electron repulsion depends on distances and is even. Spin-orbit coupling and a magnetic field are even too, because inversion leaves spin and angular momentum unchanged. As a test, three electrons of equal spin were placed on the six carbon orbitals of section 4 with screened Coulomb repulsion. The dipole blocks inside all levels were below $10^{-8}$ e Å. Raising one carbon triangle by 0.1 eV and lowering the other by as much produced a block of 0.46 e Å.

## 4. First contribution: the quadratic shift of SiV$^-$

A small model gives the surviving term a size. Silicon has six carbon neighbours, in two triangles at heights $\pm z_0$ along the defect axis. Each contributes one dangling orbital. Six carbon electrons, four from silicon and one captured electron make eleven; the silicon orbitals are absorbed into effective hoppings. Six orbitals hold twelve electrons, so there is one hole.

Let the hopping element be $-t_s$ within a triangle, $-t_o$ between inversion partners and $-t_c$ between other sites of different triangles. A doublet orbital has amplitudes $c_j$ on a triangle with $\sum_jc_j=0$. Therefore

$$
-t_s\sum_{k\ne j}c_k=t_sc_j,\qquad
-t_oc_j-t_c\sum_{k\ne j}c_k=(t_c-t_o)c_j .
$$

With $\tau=t_c-t_o$, an axial field $F$ gives, for each of the two independent patterns $c_j$,

$$
h=\begin{pmatrix}t_s+Fz_0&\tau\\ \tau&t_s-Fz_0\end{pmatrix},\qquad
\varepsilon_\pm=t_s\pm\sqrt{\tau^2+F^2z_0^2}.
$$

At $F=0$ the upper orbitals are even ($e_g$) and the lower ones odd ($e_u$). The hole sits in $e_g$ in the ground state and in $e_u$ in the excited state. The line energy is

$$
\nu(F)=\varepsilon_+-\varepsilon_-=\sqrt{\Delta^2+4F^2z_0^2}
\simeq\Delta+\frac{2F^2z_0^2}{\Delta},\qquad \Delta=2\tau .
$$

The expansion uses $\sqrt{1+x}\simeq1+x/2$ with $x=4F^2z_0^2/\Delta^2\ll1$.

The inputs are $t_s=1.2$, $t_c=0.9$ and $t_o=0.06$ eV, so $\Delta=2(0.9-0.06)=1.68$ eV. With bond length $d$, each removed atom lies at height $d/2$, and its remaining neighbours lie $d/3$ farther out. Thus $z_0=5d/6=1.287$ Å for unrelaxed sites. A field of 0.1 MV/cm is $10^{-3}$ V/Å, so $Fz_0=1.287\times10^{-3}$ eV and

$$
\frac{2(1.287\times10^{-3})^2}{1.68}\ \text{eV}=1.97\ \mu\text{eV},
$$

or 0.48 GHz. For a transverse field of the same strength, diagonalization without spin-orbit coupling gives four line shifts between 0.40 and 1.04 µeV, also quadratic. Spin-orbit splittings of hundreds of µeV suppress this small orbital splitting, and all four lines then shift by the mean value, 0.72 µeV.

The charge picture is simple. Each $e_g$ or $e_u$ orbital has half its weight on each triangle. The field raises one half and lowers the other equally. A net dipole appears once the field has moved weight between them, so the dipole is proportional to $F$ and the energy to $F^2$.

## 5. Second contribution: the linear shift of NV$^-$

In $C_{3v}$, the axial coordinate $z$ is fully symmetric. A diagonal element of $z$ is therefore allowed in every level. The pair $(x,y)$ belongs to $E$, and $E\otimes E=A_1+A_2+E$ contains $E$, so a transverse field may split an $E$ level linearly. Symmetry permits these terms; their sizes need a model.

Take three carbon orbitals and one nitrogen orbital around the vacancy, with six electrons. In the triplet state of maximum spin projection, four spin-up electrons fill all orbitals and two spin-down electrons remain. The hoppings are $-t$ between carbons and $-t_N$ between carbon and nitrogen, and the nitrogen level is $\varepsilon_N$. The carbon doublet $e$ has energy $t$. The symmetric carbon combination has energy $-2t$ and couples to nitrogen by $-\sqrt3\,t_N$.

Measured from their mean energy, the two symmetric orbitals have the matrix

$$
\begin{pmatrix}\eta&-\sqrt3\,t_N\\-\sqrt3\,t_N&-\eta\end{pmatrix},\qquad
\eta=\frac{-2t-\varepsilon_N}{2}.
$$

Let $w$ be the nitrogen weight of the upper eigenstate. Its eigenvalue is $\sqrt{\eta^2+3t_N^2}$. The derivative of this eigenvalue with respect to $\eta$ is the difference of carbon and nitrogen weights, $1-2w$, so

$$
1-2w=\frac{\eta}{\sqrt{\eta^2+3t_N^2}},\qquad
w=\frac12\left(1-\frac{\eta}{\sqrt{\eta^2+3t_N^2}}\right).
$$

The optical transition lifts one spin-down electron from this upper $a_1$ orbital to $e$. The first-order energy of an electron is $F\langle z\rangle$, hence

$$
\frac{d\nu}{dF}\bigg|_0=\langle z\rangle_e-\langle z\rangle_{a_1}
=z_C-[(1-w)z_C+wz_N]=-w(z_N-z_C).
$$

Positive $F$ points from the vacancy to nitrogen. The electron leaves an orbital with weight $w$ on nitrogen, where the field raises its energy relative to the carbons, and enters one that lies on the carbons alone. The line energy therefore falls.

With $t=0.78$, $t_N=0.6$ and $\varepsilon_N=-4.0$ eV, $\eta=1.22$ eV and $w=0.119$. The gap is 1.96 eV. The height difference is 2.059 Å, so the slope is $-0.1194\times2.059=-0.246$ e Å, or $-1.18$ debye. At 0.1 MV/cm the shift is $-246$ µeV, or $-59.5$ GHz.

For a transverse field, let the carbons lie at radius $r_C$ and angles $\phi_j=\pi,\pm\pi/3$. The two $e$ orbitals have amplitudes $\sqrt{2/3}\cos\phi_j$ and $\sqrt{2/3}\sin\phi_j$. Their diagonal elements of $x$ are

$$
\tfrac23r_C\sum_j\cos^3\phi_j=-\tfrac12r_C,\qquad
\tfrac23r_C\sum_j\sin^2\phi_j\cos\phi_j=+\tfrac12r_C .
$$

The off-diagonal element vanishes because the terms at $\pm\pi/3$ cancel. The excited doublet splits by $Fr_C$, which is 1456 µeV for $r_C=1.456$ Å. In SiV$^-$ each triangle would give such a splitting by itself, but the inverted triangle gives the opposite matrix with equal weight.

Density repulsion between sites does not alter either model gap. The SiV sites are equivalent, so the repulsion removed with the hole is the same wherever it sits. The four NV sites are equidistant, so the two spin-down electrons repel equally in every configuration. Differences in on-site repulsion are absorbed in $\varepsilon_N$.

At this axial field the NV$^-$ shift is 125 times the SiV$^-$ shift. The ratio is no material constant: it varies as $1/F$ while both leading terms hold.

## 6. Third contribution: broken inversion

Suppose a nearby charge raises the upper SiV triangle by $\delta/2$ and lowers the other by $\delta/2$. In the matrix of section 4, $Fz_0$ becomes $Fz_0+\delta/2$, so

$$
\nu=\sqrt{\Delta^2+(\delta+2Fz_0)^2},\qquad
\frac{d\nu}{dF}\bigg|_0=\frac{2z_0\delta}{\sqrt{\Delta^2+\delta^2}} .
$$

For $\delta\ll\Delta$ the linear shift is $2z_0\delta F/\Delta$. It equals the quadratic term $2F^2z_0^2/\Delta$ when $\delta=Fz_0$, here 1.29 meV. An offset of 10 meV gives a slope of 0.0153 e Å and a shift of 15.3 µeV, about eight times the intrinsic one but still far below that of NV$^-$.

A static stray axial field $F_0$ acts as $\delta=2F_0z_0$. The two shifts are therefore equal at $F_0=F/2$, or 0.05 MV/cm in the example. A centre with perfect structure can thus show a linear response because of its surroundings.

Strain needs a distinction. Uniform strain displaces a site by $\mathbf u=\epsilon\mathbf r$, an odd function of position, so inversion partners remain partners. It may also shift the two sublattices of diamond against each other. Partners lie on different sublattices, so they then move by opposite amounts and again remain partners. In the model, with hoppings varying as the inverse square of distance, one chosen strain tensor with largest component 0.001 splits the $e_g$ orbitals by 4.8 meV; the splitting depends on the form of the tensor as well as its size. The dipole blocks nevertheless stay below $10^{-8}$ e Å. The result therefore does not require the absence of uniform strain.

A strain gradient can break inversion. Let transverse positions be multiplied by $1+\gamma z$, with $\gamma=10^{-4}$ per Å. This is a steep gradient: the strain changes by 1% over 10 nm. The upper triangle expands and its hopping falls to $t_s(1-2\gamma z_0)$; the lower hopping rises equally. Since the doublet energy on a triangle is $+t_s$, the offset is

$$
\delta=-4\gamma z_0t_s=-6.2\times10^{-4}\ \text{eV}.
$$

The slope $2z_0\delta/\Delta$ is $-9.5\times10^{-4}$ e Å, which agrees with diagonalization. The shift is $-0.95$ µeV, half the size of the quadratic one. It is proportional to the assumed exponent of the hopping law, and would double for hoppings varying as the inverse fourth power of distance.

## 7. Fourth contribution: moving nuclei

Silicon does not rest at the midpoint. With a rough odd-mode energy of 0.06 eV, its zero-point displacement is 0.035 Å. Let a displacement $u$ shift the triangles by $\pm su$, with the model value $s=2$ eV/Å. Frozen at the zero-point displacement, the ground level would have a dipole of 0.108 e Å.

The stationary vibronic state contains displacements of both signs with equal probability. Its parity is the electronic parity times $(-1)^n$ for $n$ odd-mode quanta, and section 3 applies to the total parity. Diagonalization of the coupled problem with ten vibrational states gave dipole blocks below $10^{-8}$ e Å.

This protection is practical while the midpoint is a minimum. With spring constant $K$, the static ground energy is, apart from a constant,

$$
E(u)=\tfrac12Ku^2-\sqrt{\tfrac14\Delta^2+s^2u^2}
\simeq\tfrac12\left(K-\frac{2s^2}{\Delta}\right)u^2-\tfrac12\Delta .
$$

The ratio $2s^2/(K\Delta)$ is 0.20, so there is a single well. Above 1 there would be two wells. If tunnelling between them were slow, a weak stray field could hold silicon on one side and a linear shift would appear.

## 8. When even and odd levels meet

Inversion symmetry of the Hamiltonian does not suffice if an even and an odd level coincide. Setting $t_c=t_o$ makes $\Delta=0$. The energies are then $t_s\pm Fz_0$, a linear splitting of $2Fz_0=2574$ µeV in the example, although the spectrum is still even in $F$.

For finite $\Delta$ the quadratic law gives way to a linear one near $2Fz_0=\Delta$. This requires $F=1.68/(2\times1.287)=0.65$ V/Å, or 65 MV/cm, at the centre. With the local-field factor of section 9 the applied field would be about 25 MV/cm, still above the rough breakdown field of 10 MV/cm. The large optical gap therefore keeps these two levels in the quadratic regime. Band states of opposite parity close to the excited level are outside this model and could end that regime at lower fields.

## 9. Weighing the terms for a real centre

| Axial contribution at 0.1 MV/cm | Line shift (µeV) |
|---|---:|
| NV$^-$, linear | −246 |
| SiV$^-$, linear, inversion intact | 0 |
| SiV$^-$, quadratic | 1.97 |
| SiV$^-$, linear from 10 meV offset | 15.3 |
| SiV$^-$, linear from the strain gradient | −0.95 |

The hoppings were chosen to place the gaps near the real optical lines, roughly 1.7 eV for SiV$^-$ and 1.9 eV for NV$^-$. The zero is a symmetry result, while the other entries are model estimates. Implanted centres can break the assumption of inversion through residual damage, nearby charges, surfaces and strain gradients. The last two rows show how far chosen amounts of such disorder move the line; they are not measured averages. Annealing helps this particular property to the extent that it removes sources of odd fields and distortions.

Several omissions change the sizes:

- **Local field.** With relative permittivity 5.7, the rough Lorentz factor is $(5.7+2)/3=2.57$. The NV$^-$ shift becomes $-631$ µeV. The SiV$^-$ shift gains the square of the factor and becomes 13 µeV, so their ratio falls to about 49.
- **Orbital centres.** Moving them 0.4 Å towards the defect centre lowers the NV$^-$ slope to 0.18 e Å in size and the SiV$^-$ shift to 1.24 µeV.
- **Band states.** One omitted state 1.5 eV away could contribute about 1.6 µeV, comparable to the retained term of 1.97 µeV. Two such states acting against the retained term would outweigh it. The distance of 1.5 eV suits the ground level. The $e_u$ orbital lies 1.68 eV below $e_g$, at or within the valence band, so band states can be much closer to the excited level; the same estimate gives 8 µeV at 0.3 eV and 24 µeV at 0.1 eV. For a real centre the model therefore secures neither the size nor the sign of the quadratic coefficient.
- **Silicon displacement.** For unit effective charge, the direct force of the field moves silicon by $4\times10^{-5}$ Å, which gives an offset of 166 µeV, or 6% of $2Fz_0$. The polarized electrons exert a further force $2sFz_0/\Delta$, about three times the direct one in this model, so the offset in the ground state can reach about a third of $2Fz_0$. In the zero-phonon line the effects on the two levels oppose each other. The quadratic shift rises by about 17% if the two forces on silicon add in the ground state, and falls by about 10% if they have opposite directions there.

At 4 K the thermal energy is 345 µeV. With a rough ground spin-orbit splitting of 200 µeV, the upper branch holds 36% of the population. Absorption can thus start from either branch, but both branches are even and neither gains a linear shift. The applied field is 1% of the rough breakdown field. For a hole mass of 0.3 electron masses and a 1.5 eV barrier, the tunnelling exponent in the local field is 268, so field ionization of the ground state by this route is negligible. The excited hole lies 1.68 eV deeper, at or beyond the band edge with these inputs, and this estimate does not cover it; for a barrier of 0.1 eV the exponent would be only 4.6. None of these corrections restores a linear term while inversion holds.

## Computed values

```
Applied field: 0.1 MV/cm
Diamond lattice constant, rough input: 3.567 angstrom
SiV hoppings same, cross, opposite: 1.2 0.9 0.06 eV
NV hoppings C-C, C-N; N level: 0.78 0.6 -4.0 eV
SiV orbital levels: [-4.26 -0.54  0.36  0.36  2.04  2.04] eV
SiV carbon height z0: 1.287 angstrom
SiV optical gap: 1.68 eV
NV optical gap: 1.957 eV
SiV Eg-Eu axial transition dipole: 1.287 e angstrom
SiV largest dipole within a level below 1e-10 e angstrom: True
SiV linear axial slope below 1e-9 e angstrom: True
SiV axial quadratic shift: 1.972 microeV
SiV axial quadratic shift, converted: 0.4769 GHz
SiV largest transverse line shift: 1.042 microeV
NV nitrogen weight w: 0.1194
NV nitrogen height above carbons: 2.059 angstrom
NV axial line slope: -0.2458 e angstrom
NV axial line slope, converted: -1.181 debye
NV axial shift: -246 microeV
NV axial shift, converted: -59.48 GHz
NV carbon radius rC: 1.456 angstrom
NV transverse excited splitting: 1456 microeV
Ratio of axial shifts |NV|/SiV: 124.7
Splitting if even and odd levels coincide: 2574 microeV
Interacting test, dipole with broken inversion: 0.4609 e angstrom
Largest entry of uniform strain: 0.001
Eg splitting by uniform strain: 4848 microeV
Strain gradient: 0.0001 per angstrom
Line slope from strain gradient: -0.0009467 e angstrom
Linear shift from strain gradient: -0.9467 microeV
Potential offset delta: 1e+04 microeV
Line slope from offset: 0.01532 e angstrom
Linear shift from offset: 15.32 microeV
Offset with equal linear and quadratic shifts: 1287 microeV
Odd phonon energy, rough input: 0.06 eV
Odd coupling slope, model input: 2 eV/angstrom
Silicon zero-point displacement: 0.03527 angstrom
Dipole at frozen zero-point displacement: 0.1077 e angstrom
Double-well ratio (below 1 is single well): 0.1975
Local-field factor, rough: 2.567
NV axial shift with local field: -631.3 microeV
SiV axial shift with local field: 12.99 microeV
Inward orbital-centre shift, rough input: 0.4 angstrom
NV slope size with shifted centres: 0.1822 e angstrom
SiV axial shift with shifted centres: 1.244 microeV
Omitted band-state shift, order of magnitude: 1.59 microeV
Field-induced silicon displacement: 4.147e-05 angstrom
Offset from that displacement: 165.9 microeV
Field / rough breakdown field: 0.01
Distance to band edge, rough input: 1.5 eV
Tunnelling exponent in local field: 267.8
Temperature: 4 K
Thermal energy: 344.7 microeV
Ground spin-orbit splitting, rough input: 200 microeV
Thermal population of upper ground branch: 0.3589
```
